# Angular Restriction of Black Emission and Its Equivalence to Solar Concentration: verification in Python

```python
"""
Result under test: a black absorber that emits only into a cone of half-angle a
loses sin(a)^2 * sigma * (T^4 - T0^4). Its efficiency and stagnation temperature
equal those of an open black absorber at concentration C / sin(a)^2, provided
that all losses are radiative and the angular restrictor is lossless.

Symbols: T absorber temperature, T0 surroundings, G direct solar irradiance,
C concentration, s = sin(a)^2, theta_s angular radius of the Sun,
rho mirror reflectance, eps absorptance of a grey diffuse absorber,
r/R absorber radius over mirror radius, m fraction of emitted rays that the
mirror returns beside the absorber, F fraction of diffuse light leaving the
absorber that is not returned to it, h convective coefficient.
"""
import numpy as np
from scipy.constants import h as planck, c as light, k as boltzmann, sigma
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# ---- inputs (SI inside the program; fluxes are printed in W/cm^2) ----
G, C, T, T0 = 1000.0, 100.0, 1300.0, 300.0
cone = np.radians(20.0)
theta_s = np.radians(0.267)
rho, eps, size_ratio, h_air = 0.95, 0.95, 0.02, 10.0
W = 1e-4  # W/m^2 to W/cm^2


def cone_emission(temp, half_angle):
    """Black emission into a cone, from Planck's radiance by quadrature."""
    spectrum = quad(lambda x: x**3 / np.expm1(x), 1e-9, 80.0, limit=200)[0]
    radiance = 2 * (boltzmann * temp)**4 / (planck**3 * light**2) * spectrum
    angular = quad(lambda t: 2 * np.pi * np.sin(t) * np.cos(t),
                   0.0, half_angle)[0]
    return radiance * angular


def net_loss(temp, half_angle):
    return cone_emission(temp, half_angle) - cone_emission(T0, half_angle)


# ---- cone law ----
for degrees in (5.0, 20.0, 45.0, 90.0):
    angle = np.radians(degrees)
    expected = np.sin(angle)**2 * sigma * T**4
    assert abs(cone_emission(T, angle) / expected - 1) < 1e-6

s = np.sin(cone)**2
full_loss = sigma * (T**4 - T0**4)
ideal_loss = s * full_loss
sun_in = C * G
q_ideal = sun_in - ideal_loss
q_open = sun_in - full_loss
C_equiv = C / s

# ---- equivalence of efficiency and of stagnation temperature ----
eta_restricted = 1 - net_loss(T, cone) / sun_in
eta_concentrated = 1 - net_loss(T, np.pi / 2) / (C_equiv * G)
assert abs(eta_restricted - eta_concentrated) < 1e-6


def stagnation(concentration, half_angle):
    return brentq(lambda t: concentration * G - net_loss(t, half_angle),
                  T0, 8000.0)


T_stag_open = stagnation(C, np.pi / 2)
T_stag_cone = stagnation(C, cone)
T_stag_equiv = stagnation(C_equiv, np.pi / 2)
assert abs(T_stag_cone - T_stag_equiv) < 1e-2
assert abs(T_stag_cone - (T0**4 + sun_in / (s * sigma))**0.25) < 1e-2


# ---- flux limit: ray trace of a parabolic dish of focal length 1 ----
def dish_focus_concentration(rim_angle, count):
    rim_radius = 2 * np.tan(rim_angle / 2)
    radius = rim_radius * np.sqrt(rng.random(count))
    phi = 2 * np.pi * rng.random(count)
    x, y = radius * np.cos(phi), radius * np.sin(phi)
    sine = np.sin(theta_s) * np.sqrt(rng.random(count))
    psi = 2 * np.pi * rng.random(count)
    ray = np.stack([sine * np.cos(psi), sine * np.sin(psi),
                    -np.sqrt(1 - sine**2)], axis=1)
    normal = np.stack([-x / 2, -y / 2, np.ones(count)], axis=1)
    normal /= np.linalg.norm(normal, axis=1)[:, None]
    ray -= 2 * np.sum(ray * normal, axis=1)[:, None] * normal
    path = (1 - radius**2 / 4) / ray[:, 2]
    distance = np.hypot(x + path * ray[:, 0], y + path * ray[:, 1])
    spot = 0.5 * np.sin(theta_s)
    return np.mean(distance < spot) * (rim_radius / spot)**2


C_limit = s / np.sin(theta_s)**2
C_dish = dish_focus_concentration(cone, 600000)
assert abs(C_dish / C_limit - 1) < 0.015  # sampling error is about 0.2 %
C_absolute = 1 / np.sin(theta_s)**2
cone_min = np.arcsin(np.sqrt(C) * np.sin(theta_s))
T_ceiling = (G / (sigma * np.sin(theta_s)**2))**0.25
T_ceiling_full = stagnation(C, cone_min)
assert abs(T_ceiling_full - T_ceiling) < 0.1  # ambient term is tiny here


# ---- hemispherical mirror of radius 1 with a hole, absorber at centre ----
def disc_points(count, radius):
    distance = radius * np.sqrt(rng.random(count))
    phi = 2 * np.pi * rng.random(count)
    return np.stack([distance * np.cos(phi), distance * np.sin(phi),
                     np.zeros(count)], axis=1)


def emit_and_return(start, radius):
    """Diffuse emission, then escape by the hole or one mirror reflection."""
    count = len(start)
    sine = np.sqrt(rng.random(count))
    phi = 2 * np.pi * rng.random(count)
    ray = np.stack([sine * np.cos(phi), sine * np.sin(phi),
                    np.sqrt(1 - sine**2)], axis=1)
    along = np.sum(start * ray, axis=1)
    path = -along + np.sqrt(along**2 + 1 - np.sum(start**2, axis=1))
    point = start + path[:, None] * ray
    escaped = point[:, 2] > np.cos(cone)
    ray = ray - 2 * np.sum(ray * point, axis=1)[:, None] * point
    landing = point - (point[:, 2] / ray[:, 2])[:, None] * ray
    landing[:, 2] = 0.0
    inside = np.hypot(landing[:, 0], landing[:, 1]) < radius
    return escaped, inside, landing


def missed_fraction(half_angle, ratio):
    return 8 / (3 * np.pi) * (1 - np.sin(half_angle)**3) * ratio


def loss_factor(half_angle, ratio, reflectance):
    returned = np.cos(half_angle)**2 - missed_fraction(half_angle, ratio)
    return 1 - reflectance * returned


escaped, inside, _ = emit_and_return(disc_points(1000000, size_ratio),
                                     size_ratio)
escape_traced = np.mean(escaped)
miss_traced = np.mean(~escaped & ~inside)
m = missed_fraction(cone, size_ratio)
assert abs(escape_traced - s) < 0.0015
assert abs(miss_traced - m) < 0.0008  # sampling plus second order in r/R


def absorbed_fraction(absorptance, arrives_from_sun, count):
    """Follow packets until each is absorbed by the absorber or lost."""
    points = disc_points(count, size_ratio)
    absorbed = 0
    just_arrived = arrives_from_sun
    while len(points):
        if just_arrived:
            taken = rng.random(len(points)) < absorptance
            absorbed += np.sum(taken)
            points = points[~taken]
            if not len(points):
                break
        gone, on_disc, landing = emit_and_return(points, size_ratio)
        reflected = rng.random(len(points)) < rho
        points = landing[~gone & on_disc & reflected]
        just_arrived = True
    return absorbed / count


def grey_factor(absorptance, factor):
    return absorptance / (1 - (1 - absorptance) * (1 - factor))


F = loss_factor(cone, size_ratio, rho)
test_eps = 0.5  # strong reflection makes repeated bounces matter
sun_absorbed = absorbed_fraction(test_eps, True, 400000)
emission_lost = test_eps * (1 - absorbed_fraction(test_eps, False, 400000))
assert abs(sun_absorbed - grey_factor(test_eps, F)) < 0.003
assert abs(emission_lost - F * grey_factor(test_eps, F)) < 0.003

# ---- neglected effects for the example ----
mirror_loss = (1 - rho) * (1 - s) * full_loss
miss_loss = rho * m * full_loss
assert abs(ideal_loss + mirror_loss + miss_loss - F * full_loss) < 1e-6
grey = grey_factor(eps, F)
q_black_real = sun_in - F * full_loss
q_vacuum = grey * q_black_real
leak = h_air * (T - T0)
q_air = q_vacuum - leak
disc_correction = C * np.sin(theta_s)**2 * sigma * T0**4

# a leak fixed per unit absorber area separates restriction from concentration
eta_leak_cone = 1 - (net_loss(T, cone) + leak) / sun_in
eta_leak_conc = 1 - (net_loss(T, np.pi / 2) + leak) / (C_equiv * G)
gap = (1 - s) * leak / sun_in
assert abs(eta_leak_conc - eta_leak_cone - gap) < 1e-6

# ---- output ----
print(f"Solar irradiance G = {G:.0f} W/m^2, concentration C = {C:.0f}")
print(f"Absorber T = {T:.0f} K, surroundings T0 = {T0:.0f} K")
print(f"Cone half-angle a = {np.degrees(cone):.1f} deg, sin^2 a = {s:.4f}")
print(f"Sun angular radius = {np.degrees(theta_s):.3f} deg")
print(f"Concentrated sunlight C*G = {sun_in*W:.2f} W/cm^2")
print(f"Net black loss, open hemisphere = {full_loss*W:.2f} W/cm^2")
print(f"Net black loss, cone = {ideal_loss*W:.2f} W/cm^2")
print(f"Heat delivered, open = {q_open*W:.2f} W/cm^2")
print(f"Heat delivered, cone = {q_ideal*W:.2f} W/cm^2")
print(f"Efficiency, cone at C = {eta_restricted:.4f}")
print(f"Equivalent concentration C/s = {C_equiv:.0f} suns")
print(f"Efficiency, open at C/s = {eta_concentrated:.4f}")
print(f"Heat delivered, open at C/s = {q_ideal/s*W:.2f} W/cm^2")
print(f"Emitter net emittance to remove q = {q_ideal/full_loss:.3f}")
print(f"Stagnation, open at C = {T_stag_open:.0f} K")
print(f"Stagnation, cone at C = {T_stag_cone:.0f} K")
print(f"Stagnation, open at C/s = {T_stag_equiv:.0f} K")
print(f"Flux limit for this cone = {C_limit:.0f} suns")
print(f"Dish focus, ray trace = {C_dish:.0f} suns")
print(f"Absolute limit of C/s = {C_absolute:.0f} suns")
print(f"Smallest cone at C = {np.degrees(cone_min):.2f} deg")
print(f"Ceiling temperature = {T_ceiling:.0f} K")
print(f"Ambient blocked by Sun = {disc_correction*W:.6f} W/cm^2")
print(f"Rough inputs: rho = {rho:.2f}, eps = {eps:.2f}")
print(f"Rough inputs: r/R = {size_ratio:.2f}, h = {h_air:.0f} W/(m^2 K)")
print(f"Escape fraction, ray trace = {escape_traced:.4f}")
print(f"Missed fraction, formula = {m:.4f}")
print(f"Missed fraction, ray trace = {miss_traced:.4f}")
print(f"Test eps = {test_eps:.2f}: Sun absorbed, trace = {sun_absorbed:.4f}")
print(f"  Sun absorbed, formula = {grey_factor(test_eps, F):.4f}")
print(f"  emission lost, trace = {emission_lost:.4f}")
print(f"  emission lost, formula = {F*grey_factor(test_eps, F):.4f}")
print(f"Loss factor F with real mirror = {F:.4f}")
print(f"Extra loss, mirror absorption = {mirror_loss*W:.2f} W/cm^2")
print(f"Extra loss, missed rays = {miss_loss*W:.2f} W/cm^2")
print(f"Grey absorber factor = {grey:.4f}")
print(f"Heat lost by eps < 1 = {(q_black_real-q_vacuum)*W:.2f} W/cm^2")
print(f"Convective leak in air = {leak*W:.2f} W/cm^2")
print(f"Heat, real mirror, vacuum = {q_vacuum*W:.2f} W/cm^2")
print(f"Efficiency, real mirror, vacuum = {q_vacuum/sun_in:.3f}")
print(f"Heat, real mirror, air = {q_air*W:.2f} W/cm^2")
print(f"Efficiency, real mirror, air = {q_air/sun_in:.3f}")
print(f"Ideal cone with leak, efficiency = {eta_leak_cone:.4f}")
print(f"Open at C/s with leak, efficiency = {eta_leak_conc:.4f}")
print("Cone (deg) | ideal loss | real-mirror loss (W/cm^2)")
for degrees in (45.0, 30.0, 20.0, 10.0, 5.0):
    angle = np.radians(degrees)
    ideal = np.sin(angle)**2 * full_loss * W
    real = loss_factor(angle, size_ratio, rho) * full_loss * W
    print(f"  {degrees:4.0f} | {ideal:6.3f} | {real:6.3f}")
floor = loss_factor(0.0, size_ratio, rho)
print(f"Real-mirror floor as a -> 0: {floor*full_loss*W:.3f} W/cm^2")
print("checks complete")
```

It prints:

```
Solar irradiance G = 1000 W/m^2, concentration C = 100
Absorber T = 1300 K, surroundings T0 = 300 K
Cone half-angle a = 20.0 deg, sin^2 a = 0.1170
Sun angular radius = 0.267 deg
Concentrated sunlight C*G = 10.00 W/cm^2
Net black loss, open hemisphere = 16.15 W/cm^2
Net black loss, cone = 1.89 W/cm^2
Heat delivered, open = -6.15 W/cm^2
Heat delivered, cone = 8.11 W/cm^2
Efficiency, cone at C = 0.8111
Equivalent concentration C/s = 855 suns
Efficiency, open at C/s = 0.8111
Heat delivered, open at C/s = 69.34 W/cm^2
Emitter net emittance to remove q = 0.502
Stagnation, open at C = 1154 K
Stagnation, cone at C = 1971 K
Stagnation, open at C/s = 1971 K
Flux limit for this cone = 5387 suns
Dish focus, ray trace = 5403 suns
Absolute limit of C/s = 46050 suns
Smallest cone at C = 2.67 deg
Ceiling temperature = 5338 K
Ambient blocked by Sun = 0.000100 W/cm^2
Rough inputs: rho = 0.95, eps = 0.95
Rough inputs: r/R = 0.02, h = 10 W/(m^2 K)
Escape fraction, ray trace = 0.1169
Missed fraction, formula = 0.0163
Missed fraction, ray trace = 0.0162
Test eps = 0.50: Sun absorbed, trace = 0.8519
  Sun absorbed, formula = 0.8499
  emission lost, trace = 0.1485
  emission lost, formula = 0.1501
Loss factor F with real mirror = 0.1766
Extra loss, mirror absorption = 0.71 W/cm^2
Extra loss, missed rays = 0.25 W/cm^2
Grey absorber factor = 0.9908
Heat lost by eps < 1 = 0.07 W/cm^2
Convective leak in air = 1.00 W/cm^2
Heat, real mirror, vacuum = 7.08 W/cm^2
Efficiency, real mirror, vacuum = 0.708
Heat, real mirror, air = 6.08 W/cm^2
Efficiency, real mirror, air = 0.608
Ideal cone with leak, efficiency = 0.7111
Open at C/s with leak, efficiency = 0.7994
Cone (deg) | ideal loss | real-mirror loss (W/cm^2)
    45 |  8.075 |  8.647
    30 |  4.037 |  4.871
    20 |  1.889 |  2.852
    10 |  0.487 |  1.529
     5 |  0.123 |  1.184
Real-mirror floor as a -> 0: 1.068 W/cm^2
checks complete
```
